# Decay Time of a Thermal Grating in a Thin Film: verification in Python

```python
# Result under test: a temperature grating m + A cos(q x), q = 2 pi / period,
# in a film of diffusivity D decays as A = A0 exp(-t/tau), with
# tau = 1/(D q^2) = period^2/(4 pi^2 D), about 29 ns for 88 mm2/s and 10 um.
# Working units: length um, time ns, so 1 mm2/s = 0.001 um2/ns.
# Material data are rough typical values for an aluminium film.
import numpy as np
from scipy.constants import Stefan_Boltzmann
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

diffusivity_mm2_s = 88.0
D = diffusivity_mm2_s * 1e-3
period = 10.0
q = 2 * np.pi / period
tau = 1 / (D * q**2)


def ring_laplacian(n, step):
    """Heat balance of n equal cells closed into a ring."""
    eye = np.eye(n)
    return (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / step**2


def simulated_decay_time(diff, length, n=200):
    """1/e time of the grating, found from the cell heat balance alone."""
    x = (np.arange(n) + 0.5) * length / n
    wave = np.cos(2 * np.pi * x / length)
    rates, modes = np.linalg.eigh(diff * ring_laplacian(n, length / n))
    start = modes.T @ (1 + wave)
    probe = modes.T @ wave * 2 / n

    def amplitude(t):
        return np.sum(probe * np.exp(rates * t) * start)
    return brentq(lambda t: amplitude(t) - np.exp(-1), 0, length**2 / diff)


# Main result; cell size gives a relative error near (q h)^2/12 = 1e-4
tau_sim = simulated_decay_time(D, period)
tau_sim_double = simulated_decay_time(D, 2 * period)
assert abs(tau_sim / tau - 1) < 3e-4
assert abs(tau_sim_double / (4 * tau) - 1) < 3e-4
assert 28.5 < tau < 29.5

# Exponential law and kept shape: spread the cosine with the heat kernel
for t in (10.0, 30.0, 60.0):
    for x in (0.0, 1.3, 4.1):
        width = np.sqrt(4 * D * t)
        value = quad(lambda s: np.exp(-(s / width)**2) * np.cos(q * (x - s))
                     / (width * np.sqrt(np.pi)), -9 * width, 9 * width,
                     epsabs=1e-11, limit=200)[0]
        assert abs(value - np.exp(-t / tau) * np.cos(q * x)) < 1e-8

# Film heated at one face: two-dimensional heat balance, insulated faces,
# electrons and lattice at one temperature (in aluminium their finite coupling
# makes the evening-out through the depth somewhat slower)
thickness = 0.2
tau_depth = thickness**2 / (np.pi**2 * D)
nx, nz = 40, 16
depth_lap = ring_laplacian(nz, thickness / nz)
hz2 = (thickness / nz)**2
depth_lap[0, -1] = depth_lap[-1, 0] = 0.0
depth_lap[0, 0] = depth_lap[-1, -1] = -1 / hz2
film_matrix = D * (np.kron(ring_laplacian(nx, period / nx), np.eye(nz))
                   + np.kron(np.eye(nx), depth_lap))
film_rates, film_modes = np.linalg.eigh(film_matrix)
wave_x = np.cos(q * (np.arange(nx) + 0.5) * period / nx)
front_heating = np.zeros((nx, nz))
front_heating[:, 0] = nz * (1 + wave_x)
film_start = film_modes.T @ front_heating.ravel()


def film_amplitudes(t):
    field = (film_modes @ (np.exp(film_rates * t) * film_start))
    by_depth = 2 / nx * wave_x @ field.reshape(nx, nz)
    return by_depth[0], by_depth.mean()


mean_late = film_amplitudes(tau)[1]
assert abs(mean_late / np.exp(-1) - 1) < 5e-3  # coarse x cells: 0.2 percent
t1, t2 = 3 * tau_depth, 5 * tau_depth
front1, mean1 = film_amplitudes(t1)
front2, mean2 = film_amplitudes(t2)
depth_time_sim = (t2 - t1) / np.log((front1 / mean1 - 1)
                                    / (front2 / mean2 - 1))
assert abs(depth_time_sim / tau_depth - 1) < 0.01  # coarse z cells

# Thermal expansion: SI units, solve the elastic state for 1 K of grating
temperature, heat_cap = 300.0, 2.4e6
young, poisson, expansion, density = 70e9, 0.34, 23e-6, 2700.0
elastic_fraction = temperature * young * expansion**2 / heat_cap
bulk = young / (3 * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
stiff = (bulk - 2 * shear / 3) * np.ones((3, 3)) + 2 * shear * np.eye(3)
thermal_stress = 3 * bulk * expansion
free = [0, 2]  # x and z carry no stress; strain along y is zero
strain = np.linalg.solve(stiff[np.ix_(free, free)], thermal_stress * np.ones(2))
heat_cap_fixed_strain = heat_cap - 9 * bulk * expansion**2 * temperature
heat_cap_eff = heat_cap_fixed_strain + temperature * thermal_stress * strain.sum()
assert abs((1 - heat_cap_eff / heat_cap) / elastic_fraction - 1) < 1e-6
plate_speed = np.sqrt(young / (density * (1 - poisson**2)))
sound_time = period * 1e-6 / plate_speed * 1e9

# Diffusivity that changes with temperature: nonlinear heat balance
slope, mean_rise = -4e-4, 5.0
n_cells = 48
h = period / n_cells
wave = np.cos(q * (np.arange(n_cells) + 0.5) * h)


def nonlinear_decay_time(b):
    def rate(t, theta):
        right = np.roll(theta, -1)
        flux = -D * (1 + b * (theta + right) / 2) * (right - theta) / h
        return -(flux - np.roll(flux, 1)) / h

    def crossing(t, theta):
        return 2 / n_cells * wave @ theta - mean_rise * np.exp(-1)
    crossing.terminal = True
    run = solve_ivp(rate, (0, 3 * tau), mean_rise * (1 + wave), method="LSODA",
                    rtol=1e-10, atol=1e-11, events=crossing)
    return run.t_events[0][0]


slope_shift_sim = nonlinear_decay_time(slope) / nonlinear_decay_time(0.0) - 1
slope_shift = 1 / (1 + slope * mean_rise) - 1
assert abs(slope_shift_sim / slope_shift - 1) < 0.02  # second order in slope

# Finite Gaussian spot: amplitude at the centre
spot = 100.0


def spot_amplitude(t):
    s = 1 + 8 * D * t / spot**2
    return np.exp(-D * q**2 * t / s) / s


for t in (tau, 2 * tau):
    width = np.sqrt(4 * D * t)
    grid = np.linspace(-9 * width, 9 * width, 20001)
    weight = np.exp(-(grid / width)**2 - 2 * grid**2 / spot**2)
    weight *= (grid[1] - grid[0]) / (width * np.sqrt(np.pi))
    direct = np.sum(weight * np.cos(q * grid)) * np.sum(weight)
    assert abs(direct / spot_amplitude(t) - 1) < 1e-8
spot_change = spot_amplitude(2 * tau) / np.exp(-2) - 1

# Electron mean free path: angular average of the flux, for electrons that
# take on the lattice temperature within one mean free path
free_path = 0.020
ql = q * free_path
path_loss = 1 - quad(lambda mu: 3 * mu**2 / (1 + (ql * mu)**2), 0, 1,
                     epsabs=1e-13)[0]
assert abs(path_loss / (0.6 * ql**2) - 1) < 1e-3

# Radiation from two black faces, as a fraction of the grating decay rate
radiation_rate = (8 * Stefan_Boltzmann * temperature**3
                  / (heat_cap * thickness * 1e-6))
radiation_fraction = radiation_rate * tau * 1e-9

for effect in (elastic_fraction, slope_shift_sim, spot_change, path_loss,
               radiation_fraction):
    assert abs(effect) < 0.01
assert tau_depth < 0.01 * tau and sound_time < 0.1 * tau

print(f"diffusivity D: {diffusivity_mm2_s:.0f} mm2/s = {D:.3f} um2/ns")
print(f"grating period: {period:.0f} um")
print(f"wave number q: {q:.4f} rad/um")
print(f"q squared: {q**2:.4f} 1/um2")
print(f"decay rate D q^2: {D * q**2:.5f} 1/ns")
print(f"decay time tau, formula: {tau:.2f} ns")
print(f"decay time, heat-balance simulation: {tau_sim:.2f} ns")
print(f"crude guess period^2/D: {period**2 / D:.0f} ns")
print(f"factor 4 pi^2: {4 * np.pi**2:.2f}")
print(f"half-life of amplitude: {tau * np.log(2):.2f} ns")
print(f"decay time of squared amplitude: {tau / 2:.2f} ns")
for t in (10, 30, 60):
    print(f"amplitude left after {t} ns: {np.exp(-t / tau):.3f}")
print(f"simulated decay time, period {2 * period:.0f} um: {tau_sim_double:.1f} ns")
print(f"film thickness: {thickness * 1000:.0f} nm")
print(f"depth evening-out time, formula: {tau_depth * 1000:.1f} ps")
print(f"depth evening-out time, simulation: {depth_time_sim * 1000:.1f} ps")
print(f"film temperature: {temperature:.0f} K")
print(f"heat capacity per volume: {heat_cap / 1e6:.1f} J/(cm3 K)")
print(f"Young modulus: {young / 1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"linear expansion: {expansion * 1e6:.0f} ppm/K")
print(f"density: {density / 1000:.1f} g/cm3")
print(f"plate sound speed: {plate_speed / 1000:.2f} km/s")
print(f"sound transit over one period: {sound_time:.2f} ns")
print(f"heat-capacity reduction by blocked expansion: {100 * elastic_fraction:.2f} %")
print(f"diffusivity slope b: {100 * slope:.3f} %/K")
print(f"mean rise and initial grating amplitude: {mean_rise:.0f} K each")
print(f"change of tau by slope, simulation: {100 * slope_shift_sim:.2f} %")
print(f"spot radius w: {spot:.0f} um")
print(f"amplitude change by spot at 2 tau: {100 * spot_change:.2f} %")
print(f"electron mean free path l: {free_path * 1000:.0f} nm")
print(f"q l: {ql:.4f}")
print(f"l / film thickness: {free_path / thickness:.2f}")
print(f"conduction loss by mean free path: {100 * path_loss:.4f} %")
print(f"radiation rate / grating rate: {100 * radiation_fraction:.1e} %")
print("PASS")
```

Running it gives:

```
diffusivity D: 88 mm2/s = 0.088 um2/ns
grating period: 10 um
wave number q: 0.6283 rad/um
q squared: 0.3948 1/um2
decay rate D q^2: 0.03474 1/ns
decay time tau, formula: 28.78 ns
decay time, heat-balance simulation: 28.79 ns
crude guess period^2/D: 1136 ns
factor 4 pi^2: 39.48
half-life of amplitude: 19.95 ns
decay time of squared amplitude: 14.39 ns
amplitude left after 10 ns: 0.707
amplitude left after 30 ns: 0.353
amplitude left after 60 ns: 0.124
simulated decay time, period 20 um: 115.1 ns
film thickness: 200 nm
depth evening-out time, formula: 46.1 ps
depth evening-out time, simulation: 46.2 ps
film temperature: 300 K
heat capacity per volume: 2.4 J/(cm3 K)
Young modulus: 70 GPa
Poisson ratio: 0.34
linear expansion: 23 ppm/K
density: 2.7 g/cm3
plate sound speed: 5.41 km/s
sound transit over one period: 1.85 ns
heat-capacity reduction by blocked expansion: 0.46 %
diffusivity slope b: -0.040 %/K
mean rise and initial grating amplitude: 5 K each
change of tau by slope, simulation: 0.20 %
spot radius w: 100 um
amplitude change by spot at 2 tau: 0.40 %
electron mean free path l: 20 nm
q l: 0.0126
l / film thickness: 0.10
conduction loss by mean free path: 0.0095 %
radiation rate / grating rate: 7.3e-05 %
PASS
```
